\section{Surface transfer doping: one hole sheet and one acceptor level}

A film of V$_2$O$_5$ or WO$_3$ on hydrogen-terminated silicon is modelled by $N$ identical acceptor levels per area, in a plane at distance $d$ from the crystal. The crystal is undoped, its surface carries no charged surface states, and every electron taken up by an acceptor leaves one hole in the silicon. The hole sheet density $p$ is therefore also the density of filled acceptors.

Here $e>0$ is the elementary charge, and energies are electron energies. The ionisation energy $I$ leads from the valence edge at the surface to the vacuum level, and the affinity $A$ from the empty acceptor level to the same vacuum level before transfer. We write
\begin{equation}
\Delta=A-I,\qquad \eta=(E_v-E_F)_s ,
\end{equation}
so that $\eta>0$ means a Fermi level inside the valence band.

\subsection*{The balance}

The transferred charge forms two sheets, $+ep$ in the crystal and $-ep$ on the acceptors. The field $ep/\varepsilon_g$ in the gap, of permittivity $\varepsilon_g$, raises the acceptor level by $e^2pd/\varepsilon_g$ relative to the valence edge:
\begin{equation}
E_A-E_F=\eta-\Delta+\frac{e^2pd}{\varepsilon_g}.
\end{equation}
Each acceptor has one empty and one filled state, hence $p/N=[1+e^{(E_A-E_F)/kT}]^{-1}$. Solving for $\Delta$ gives
\begin{equation}
\Delta=\eta(p)+\frac{e^2pd}{\varepsilon_g}+kT\ln\frac{p}{N-p}.
\label{eq:balance}
\end{equation}
Apart from $I$ in $\Delta$, the crystal enters through the function $\eta(p)$ alone.

\subsection*{The smallest model}

Let the holes occupy one parabolic, spin-degenerate subband of mass $m$, in a sheet at the crystal surface, with its edge at $E_v$. Its density of states is constant, $g=m/(\pi\hbar^2)$, so
\begin{equation}
p=g\int_0^\infty\frac{dE}{1+e^{(E-\eta)/kT}}=gkT\ln\!\left(1+e^{\eta/kT}\right).
\end{equation}
Inverting this and inserting it in \eqref{eq:balance} solves the model in closed form for the driving energy:
\begin{equation}
\Delta(p)=kT\ln\!\left(e^{p/gkT}-1\right)+\frac{e^2pd}{\varepsilon_g}+kT\ln\frac{p}{N-p}.
\label{eq:sheet}
\end{equation}
The right side rises strictly from $-\infty$ to $+\infty$ as $p$ goes from 0 to $N$, so each $\Delta$ fixes one $p$.

At fixed $p$ between 0 and $N$, the first term tends to $p/g$ and the last to zero as $T\to0$. The inverse function then becomes
\begin{equation}
p=\begin{cases}0, & \Delta\le 0,\\[2pt]
\Delta/S, & 0<\Delta<NS,\\[2pt]
N, & \Delta\ge NS,\end{cases}
\qquad S=\frac1g+\frac{e^2d}{\varepsilon_g}.
\label{eq:zero}
\end{equation}
Transfer starts at $A=I$. Beyond this point it is limited by two additive terms: $1/g$ from degeneracy and $e^2d/\varepsilon_g$ from the transfer dipole.

At finite temperature, \eqref{eq:sheet} leaves an exponential tail below the onset. For $p$ much smaller than $gkT$, $N$ and $\varepsilon_gkT/(e^2d)$,
\begin{equation}
p\simeq\sqrt{gkTN}\;e^{\Delta/2kT}.
\label{eq:tail}
\end{equation}

\subsection*{The half-space}

Now let the holes spread into a half-space of permittivity $\varepsilon_s$, with holes as its only charge, local Fermi statistics and no field deep inside. With $u=(E_v-E_F)/kT$ at depth $z$, Poisson's equation reads
\begin{equation}
\frac{d^2u}{dz^2}=\frac{e^2N_V}{\varepsilon_skT}\,F_{1/2}(u),
\qquad F_j(u)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{t^j\,dt}{1+e^{t-u}} .
\end{equation}
Multiplication by $du/dz$ and integration, with $F_{3/2}'=F_{1/2}$, give the surface field. Gauss's law turns it into
\begin{equation}
p=p_B\sqrt{F_{3/2}(\eta/kT)},\qquad p_B=\frac{\sqrt{2\varepsilon_skTN_V}}{e}.
\label{eq:half}
\end{equation}
For $-\eta\gg kT$ this becomes $p=p_B\,e^{\eta/2kT}$, the Boltzmann form.

The factor $1/2$ in that exponent separates the half-space from the sheet, for which $p=gkT\,e^{\eta/kT}$ in the same limit. Dividing the Boltzmann sheet density by the surface density $N_Ve^{\eta/kT}$ gives the layer thickness
\begin{equation}
\ell=\frac{2\varepsilon_skT}{e^2p}.
\end{equation}
The layer contracts as it fills, whereas the sheet keeps its thickness. With the same balance \eqref{eq:balance}, the low-density tail of the half-space is
\begin{equation}
p\simeq\left(p_B^2N\right)^{1/3}e^{\Delta/3kT},
\label{eq:third}
\end{equation}
for $p$ much smaller than $p_B$, $N$ and $\varepsilon_gkT/(e^2d)$.

\subsection*{Numbers}

The temperature is 300 K. The assumed parameters are $N=$ 5 × 10¹³ cm$^{-2}$, $d=$ 0.3 nm, a relative gap permittivity of 2, and an isotropic hole mass of 0.5 $m_e$. The same mass gives $N_V=2(mkT/2\pi\hbar^2)^{3/2}=$ 8.87 × 10¹⁸ cm$^{-3}$. The static dielectric constant of silicon is 11.7 (compiled value, Ioffe Institute). The driving energy is assumed to be $\Delta=-$0.3, 0 and 0.3 eV in turn.

These inputs give $1/g=$ 4.79 × 10⁻¹⁵ eV\,cm$^2$ and $e^2d/\varepsilon_g=$ 2.71 × 10⁻¹⁴ eV\,cm$^2$. The dipole thus supplies 85 per cent of $S$. The sheet densities, in cm$^{-2}$, are:

\begin{center}
\begin{tabular}{cccc}
\hline
$\Delta$ (eV) & sheet, $T\to0$ & sheet, 300 K & half-space, 300 K\\
\hline
$-$0.3 & 0 & 4.83 × 10¹⁰ & 1.06 × 10¹¹\\
0 & 0 & 2.95 × 10¹² & 2.21 × 10¹²\\
0.3 & 9.40 × 10¹² & 1.06 × 10¹³ & 7.88 × 10¹²\\
\hline
\end{tabular}
\end{center}

The last column combines \eqref{eq:balance} with \eqref{eq:half}. Temperature rounds the threshold but leaves the change of regime. From the first row to the second, the density grows by a factor of 61.0 in the sheet and 20.8 in the half-space; from the second to the third, by 3.59 and 3.57.

At $\Delta=-$0.3 eV the half-space holds more charge than the sheet; at 0 and 0.3 eV it holds less. At $\Delta=$ 0.3 eV, $\eta$ is 0.129 eV in the half-space and 0.0467 eV in the sheet. The larger value leaves less of $\Delta$ for the gap dipole.

Replacing $F_{3/2}(u)$ by $e^u$ at this $\Delta$ would give 9.26 × 10¹² cm$^{-2}$ in the half-space. The Fermi result is smaller because $F_{3/2}(u)<e^u$: a given density requires a larger $\eta$. Degeneracy therefore limits transfer in the half-space as well as in the sheet.

\subsection*{A water film as acceptor}

For an adsorbed water film, let the electron reservoir be a redox couple $\mathrm{Ox}+n\,e^-\rightleftharpoons\mathrm{Red}$ with activities $a_{\rm Ox}$ and $a_{\rm Red}$ held fixed. Its Nernst level lies below the vacuum level at the film by
\begin{equation}
A_N=A_0+\frac{kT}{n}\ln\frac{a_{\rm Ox}}{a_{\rm Red}},
\end{equation}
where $A_0$ is the value at equal activities. Equality of the Fermi levels gives
\begin{equation}
A_N-I=\eta(p)+\frac{e^2pd}{\varepsilon_g}.
\end{equation}
The occupation term is absent because $A_N$ already contains it. Setting $n=1$, $A_0=A$ and $a_{\rm Ox}/a_{\rm Red}=(N-p)/p$ recovers \eqref{eq:balance}.